# Exact constraints and the second-order gradient expansion of the exchange hole: verification in Python

```python
# Second-order gradient expansion (GEA) of the exchange hole and its real-space cutoff.
# Atomic units inside; spin unpolarized. gamma = density matrix, n_x = -gamma^2/(2n) = -(n/2) y,
# k=(3 pi^2 n)^(1/3), s=|grad n|/(2kn), x=ku, z=2x, m=cos(angle between u and grad n).
# Claim, to second order and after integration by parts over the system (so it holds for the
# system average, not point by point):
# y = 9 j1(x)^2/x^2 + 6 s m j1(x) sin x/x - s^2 m^2 z j1(z)/3 + s^2 j1(x)(sin x - j1(x)).
# y turns negative; N(Z)=int z^2 <y> dz/(12 pi) diverges but is 1 with smooth damping;
# F=(1/9) int z <y> dz = 1+7 s^2/81 (damped). Cutoff: y->max(y,0) for z<zc with N(zc)=1,
# giving F ~ 1+b s (small s) and F ~ (c/36)(60 pi/c)^(4/5) s^(2/5), c=sqrt(2)/54 (large s).
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid as cumtrap
from scipy.optimize import brentq
from scipy.special import j1 as besselJ1
from pyscf import gto, scf, dft, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]; ANG = pc['Bohr radius'][0]*1e10
pi = np.pi; rng = np.random.default_rng(1)

# ---- Bloch equation residual, order by order in the gradient counter eps
be, eps = sp.symbols('be eps', positive=True)
U = sp.Matrix(sp.symbols('u1:4')); g = sp.Matrix(sp.symbols('g1:4')); hs = sp.symbols('h1:7')
h = sp.Matrix([[hs[0], hs[1], hs[2]], [hs[1], hs[3], hs[4]], [hs[2], hs[4], hs[5]]])
gu = g.dot(U); uhu = (U.T*h*U)[0]
C = be**sp.Rational(-3, 2)*sp.exp(-U.dot(U)/(2*be))*(1 - eps*be*gu/2 + eps**2*(
    be**2*gu**2/8 + be**3*g.dot(g)/24 - be*uhu/6 - be**2*h.trace()/12))
res = sp.diff(C, be) - sum(sp.diff(C, t, 2) for t in U)/2 + (eps*gu + eps**2*uhu/2)*C
orders = [sp.lambdify([be, *U, *g, *hs], sp.diff(res, eps, i).subs(eps, 0)) for i in range(4)]
for _ in range(5):
    pt = rng.uniform(0.4, 1.5, 13)
    assert all(abs(orders[i](*pt)) < 1e-11 for i in range(3)) and abs(orders[3](*pt)) > 1e-6

# ---- symbolic density matrix and hole
k, u = sp.symbols('k u', positive=True)
al, a2, Huu, lap, s_, m_ = sp.symbols('al a2 Huu lap s_ m_')
G = k**2*(sp.sin(k*u)/(k*u)**2 - sp.cos(k*u)/(k*u))/(sp.pi**2*u)
G1 = sp.sin(k*u)/(sp.pi**2*u); G2 = sp.cos(k*u)/(sp.pi**2*k)
G3 = -(k*u*sp.sin(k*u) + sp.cos(k*u))/(sp.pi**2*k**3)
for lo, hi in ((G, G1), (G1, G2), (G2, G3)):
    assert abs(sp.N((sp.diff(lo, k)/k - hi).subs({k: 1.3, u: 2.1}))) < 1e-12
Gf = sp.lambdify((k, u), G)
lapl = quad(lambda kk: np.exp(-0.7*kk*kk/2)*Gf(kk, 1.9)*kk, 1e-6, 15, limit=200)[0]
assert abs(lapl/(2/0.7*(2*pi*0.7)**-1.5*np.exp(-1.9**2/1.4)) - 1) < 1e-7
g_u = -k*al*u; g_2 = k**2*a2; u_h_u = -u**2*(al**2 + k*Huu); lapv = -(a2 + k*lap)
gam1 = -g_u/2*G1
n2 = g_2/24*G3.subs(u, 0) - lapv/12*G2.subs(u, 0)
gam2 = g_u**2/8*G2 + g_2/24*G3 - u_h_u/6*G1 - lapv/12*G2 - sp.diff(G, k)*n2*sp.pi**2/k**2
sq2 = gam1**2 + 2*G*gam2
parts = sq2.subs({Huu: 0, lap: 0}) - sp.diff(sq2, Huu, k)*al**2 - sp.diff(sq2, lap, k)*a2
y_sym = sp.lambdify((k, u, s_, m_), ((G**2 + 2*G*gam1 + parts)*9*sp.pi**4/k**6).subs(
    {al: 2*k**2*s_*m_/3, a2: 4*k**4*s_**2/9}))
gam_f = sp.lambdify((k, u, al, a2, Huu, lap), [G, gam1, gam2])

def j1_over_x(x):
    x = np.asarray(x, float); t = np.maximum(x, 0.05)
    return np.where(x < 0.05, 1/3 - x**2/30 + x**4/840 - x**6/45360,
                    (np.sin(t)/t - np.cos(t))/t**2)
def pieces(z):  # y = J + L s m + M s^2 m^2 + N s^2
    x = z/2; r = j1_over_x(x)
    return 9*r*r, 6*r*np.sin(x), -z*z*j1_over_x(z)/3, r*x*(np.sin(x) - r*x)
def y_gea(z, s, m):
    J, L, M, N = pieces(z); return J + L*s*m + (M*m*m + N)*s*s
zz = rng.uniform(0.5, 30, 200); ss = rng.uniform(0, 3, 200); mm = rng.uniform(-1, 1, 200)
assert np.max(abs(y_sym(1.7, zz/3.4, ss, mm) - y_gea(zz, ss, mm))) < 1e-9

# ---- exact density matrix of a gas in v = v0 cos(qx) from band structure
mu_F, v0 = 12/EV, 2/EV
def make_gas(lam):
    q = 2*pi/lam; Gv = q*np.arange(-int(1.9/q), int(1.9/q) + 1); off = np.eye(len(Gv), k=1)
    solve = lambda kx: np.linalg.eigh(np.diag((kx + Gv)**2/2) + v0/2*(off + off.T))
    nb = min(np.sum(solve(t)[0] < mu_F) for t in (1e-6*q, (0.5 - 1e-6)*q))
    ks = brentq(lambda t: solve(t)[0][nb] - mu_F, 1e-6*q, (0.5 - 1e-6)*q, xtol=1e-15)
    t, w = np.polynomial.legendre.leggauss(16); states = []
    for a, b in ((0, ks), (ks, q/2)):
        for kx, wk in zip(a + (b - a)*(t + 1)/2, w*(b - a)/2):
            e, c = solve(kx); o = e < mu_F
            states.append((kx + Gv, c[:, o], np.sqrt(2*(mu_F - e[o])), wk))
    def gamma(x, ux, rho):
        out = 0
        for p, c, K, wk in states:
            T = K*besselJ1(K*rho)/(2*pi*rho) if rho > 0 else K*K/(4*pi)
            f1 = np.exp(1j*np.outer(x, p)) @ c; f2 = np.exp(1j*np.outer(x + ux, p)) @ c
            out = out + 2*wk/pi*((f1*f2.conj()).real @ T)
        return out
    x = np.arange(64)*lam/64; n = gamma(x, 0.0, 0.0); kf = (3*pi**2*n)**(1/3)
    fr = 1j*q*np.fft.fftfreq(64, 1/64)
    return gamma, x, n, kf, np.fft.ifft(fr*np.fft.fft(kf)).real, np.fft.ifft(fr**2*np.fft.fft(kf)).real
print(f"gas: Fermi level {mu_F*EV:.1f} eV, v0 {v0*EV:.1f} eV, u = 0.5..2.5 angstrom")
us = np.linspace(0.5, 2.5, 5)/ANG; loc = {}; avg = {}
for lam in (40, 80):
    gamma, x, n, kf, d1, d2 = make_gas(lam/ANG); sx = 1.5*d1/kf**2; err = np.zeros(3)
    for uu in us:
        ex = gamma(x, 0.6*uu, 0.8*uu); t = gam_f(kf, uu, 0.6*d1, d1**2, 0.36*d2, d2)
        err += [np.mean(((ex - sum(t[:i + 1]))/n)**2) for i in range(3)]
    loc[lam] = np.sqrt(err/len(us)); avg[lam] = []
    for m in (1.0, 0.0):
        ex = np.array([np.mean(gamma(x, m*uu, (1 - m)*uu)**2 - n*n*pieces(2*kf*uu)[0]) for uu in us])
        th = np.array([np.mean(n*n*(y_gea(2*kf*uu, sx, m) - pieces(2*kf*uu)[0])) for uu in us])
        avg[lam].append(np.linalg.norm(ex - th)/np.linalg.norm(th))
    print(f"lambda {lam} angstrom: mean n {n.mean()/ANG**3:.4f} angstrom^-3, max s {abs(sx).max():.5f}")
    print("  rms error gamma/n, orders 0,1,2: %.3e %.3e %.3e" % tuple(loc[lam]))
    print("  rel. error of averaged s^2 hole, along/across: %.4f %.4f" % tuple(avg[lam]))
    if lam == 40:
        uf = np.linspace(30, 40, 400)/ANG; i = 16
        yex = gamma(np.full(400, x[i]), uf, 0.0)**2/n[i]**2
        t0, t1, t2 = gam_f(kf[i], uf, d1[i], d1[i]**2, d2[i], d2[i])
        yl = ((t0 + t1)**2 + 2*t0*t2)/n[i]**2
        assert abs(yl.min()/(-sx[i]**2) - 1) < 0.15 and yex.max() < 0.05*abs(yl.min())
        print(f"  x=lambda/4, u=30..40 angstrom: s^2 {sx[i]**2:.3e}")
        print(f"  min local GEA y {yl.min():.3e}, max exact y {yex.max():.3e}")
r = loc[40]/loc[80]; ra = np.array(avg[40])/np.array(avg[80])
print("error ratios 40/80, orders 0,1,2: %.2f %.2f %.2f" % tuple(r))
print("averaged-hole error ratios 40/80: %.2f %.2f" % tuple(ra))
assert 1.8 < r[0] < 2.2 and 3.5 < r[1] < 4.5 and 6.5 < r[2] < 9.5
assert np.all((ra > 3) & (ra < 5)) and max(avg[80]) < 0.08

# ---- negativity and normalization of the uncut GEA hole
x1 = brentq(lambda t: float(j1_over_x(t)), 4, 5, xtol=1e-14)
for s, m in ((0.01, 0.3), (1.0, 1.0), (3.0, -0.5)):
    assert abs(y_sym(1.0, x1, s, m)/(-s*s*m*m*np.sin(x1)**2/3) - 1) < 1e-6
print(f"first zero of j1: x {x1:.4f}, z {2*x1:.4f}; y/(s m)^2 there {y_sym(1.0, x1, 1, 1):.4f}")
z = np.linspace(0, 8000, 400001); J, L, M, N = pieces(z); f2 = M/3 + N
damp = [trapezoid(z*z*f2*np.exp(-(e*z)**2), z)/(12*pi) for e in (0.04, 0.08)]
assert abs(2*damp[0] - damp[1]) < 1e-6
print(f"s^2 part of N, Gaussian damping eta 0.04, 0.08: {damp[0]:.6f} {damp[1]:.6f}")
print(f"  extrapolated to eta 0: {2*damp[0]-damp[1]:.1e}")
mu2 = trapezoid(z*f2*np.exp(-0.005*z), z)/9
assert abs(mu2 - 7/81) < 1.5e-4
print(f"s^2 coefficient of F, exp(-0.005 z): {mu2:.5f}; 7/81 = {7/81:.5f}")
for Z in (20.5*pi, 21.5*pi):
    z = np.linspace(0, Z, 40001); J, L, M, N = pieces(z)
    NZ = trapezoid(z*z*(J + M/3 + N), z)/(12*pi); lead = 1 + Z*Z*np.sin(Z)/(108*pi)
    assert abs((NZ - 1)/(lead - 1) - 1) < 0.03
    print(f"sharp limit Z {Z:.2f}, s 1: N {NZ:.3f}, asymptote {lead:.3f}")

# ---- real-space cutoff
def ybar_plus(z, s):
    J, L, M, N = pieces(z); A = J + N*s*s; B = L*s; Cq = M*s*s; D = B*B - 4*A*Cq
    with np.errstate(all='ignore'):
        qq = -(B + np.where(B >= 0, 1, -1)*np.sqrt(np.maximum(D, 0)))/2
        r1, r2 = [np.clip(np.nan_to_num(np.where(D >= 0, t, 0)), -1, 1) for t in (qq/Cq, A/qq)]
    P = lambda m: A*m + B*m*m/2 + Cq*m**3/3
    e = [-1.0, np.minimum(r1, r2), np.maximum(r1, r2), 1.0]
    return sum(np.maximum(P(e[i + 1]) - P(e[i]), 0) for i in range(3))/2
def finish(z, yb):
    Nc = cumtrap(z*z*yb, z, initial=0)/(12*pi); Fc = cumtrap(z*yb, z, initial=0)/9
    i = np.searchsorted(Nc, 1.0); assert i < len(z)
    f = (1 - Nc[i - 1])/(Nc[i] - Nc[i - 1])
    return z[i - 1] + f*(z[i] - z[i - 1]), Fc[i - 1] + f*(Fc[i] - Fc[i - 1])
def cutoff(s, npts=60001):
    z = np.linspace(0, 14*max(s**-0.5, s**-0.4), npts); return finish(z, ybar_plus(z, s))
mg = (np.arange(2000) + 0.5)/1000 - 1
for s in (0.5, 1.0, 3.0):
    z = np.linspace(0, 20, 2501)
    brute = np.maximum(y_gea(z[:, None], s, mg[None, :]), 0).mean(axis=1)
    assert np.max(abs(brute - ybar_plus(z, s))) < 1e-5
    assert abs(finish(z, brute)[1] - cutoff(s)[1]) < 2e-4
def F_lib(name, s):
    s = np.atleast_1d(np.asarray(s, float)); kf = (3*pi**2)**(1/3)
    rho = np.array([np.ones_like(s), 2*kf*s, 0*s, 0*s])
    return dft.libxc.eval_xc(name + ',', rho, spin=0, deriv=1)[0]/(-3*kf/(4*pi))
print("s, zc, F numerical, F GEA, F PW86, F PBE (dimensionless)")
for s in (0.1, 0.25, 0.5, 1, 1.5, 2, 3, 5, 10):
    zc, F = cutoff(s); pw = F_lib('GGA_X_PW86', s)[0]
    print(f"{s:5.2f} {zc:7.3f} {F:.4f} {1+7*s*s/81:.4f} {pw:.4f} {F_lib('GGA_X_PBE', s)[0]:.4f}")
    if 1 <= s <= 3: assert abs(F/pw - 1) < 0.04
c = np.sqrt(2)/54; cz = (60*pi/c)**0.2; cF = c/36*(60*pi/c)**0.8
zc, F = cutoff(1e6); rp = F_lib('GGA_X_RPW86', 1e4)[0]/1e4**0.4
assert abs(zc*1e6**0.4/cz - 1) < 1e-3 and abs(F/1e6**0.4/cF - 1) < 1e-3 and abs(rp/cF - 1) < 2e-3
print(f"large s: c {c:.5f}; zc s^0.4 formula {cz:.4f}, at s=1e6 {zc*1e6**0.4:.4f}")
print(f"large s: F/s^0.4 formula {cF:.4f}, at s=1e6 {F/1e6**0.4:.4f}, rPW86 {rp:.4f}")
w = np.linspace(1e-9, 150, 300001); tn = np.sqrt(192*w*w + w**4/9)/72
E = cumtrap(72*(tn - np.arctan(tn))/pi, w, initial=0)/w; E[0] = 0
bal = cumtrap(E/(2*w**1.5), w, initial=0) - 72/np.sqrt(w); W = np.interp(0, bal, w)
bs = (np.interp(W, w, cumtrap(E/(2*w*w), w, initial=0)) - 36/W)/9
print(f"small s: W {W:.2f}, sqrt(W) {np.sqrt(W):.3f}, slope b {bs:.4f}")
for s in (1e-3, 1e-4):
    zc, F = cutoff(s, 700001)
    print(f"  s {s:.0e}: zc sqrt(s) {zc*np.sqrt(s):.3f}, (F-1)/s {(F-1)/s:.4f}")
assert abs(zc*np.sqrt(s/W) - 1) < 0.02 and abs((F - 1)/s/bs - 1) < 0.02
ceil = F_lib('GGA_X_PBE', 1e4)[0]; sc = brentq(lambda t: cutoff(t, 12001)[1] - ceil, 2, 20)
print(f"PBE ceiling {ceil:.4f} crossed by numerical F at s {sc:.2f}")

# ---- model point
kA, s = 2.0, 1.0; zc, F = cutoff(s); eL = -3*kA*ANG/(4*pi)*EV
z = np.linspace(0, 3*zc, 30001); N3 = trapezoid(z*z*ybar_plus(z, s), z)/(12*pi); assert N3 > 2
print(f"model point: k {kA:.1f} 1/angstrom, s {s:.1f}, n {kA**3/(3*pi**2):.4f} angstrom^-3")
print(f"  cutoff radius {zc/(2*kA):.4f} angstrom; clipped N at 3 zc {N3:.2f}")
print(f"  eps_x LDA {eL:.4f}, GEA {eL*(1+7*s*s/81):.4f}, numerical GGA {eL*F:.4f} eV")

# ---- atoms, Hartree-Fock/cc-pVQZ densities
st = np.concatenate([np.logspace(-2, -1, 6), np.linspace(0.12, 3, 73), np.logspace(0.5, 3, 25)])
Ft = np.array([cutoff(t, 12001)[1] for t in st])
for atom in ('He', 'Ne'):
    mol = gto.M(atom=atom + ' 0 0 0', basis='cc-pvqz', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.kernel(); assert mf.converged
    dm = mf.make_rdm1(); ex = -0.25*np.sum(dm*mf.get_k(mol, dm))
    gr = dft.gen_grid.Grids(mol); gr.level = 3; gr.build()
    ao = dft.numint.eval_ao(mol, gr.coords, deriv=1)
    rho = dft.numint.eval_rho(mol, ao, dm, xctype='GGA')
    a0 = dft.numint.eval_ao(mol, np.array([[0.3, 0.2, 0.5]]))[0]
    hole = -np.sum(gr.weights*(ao[0] @ (dm @ a0))**2)/(2*a0 @ dm @ a0)
    assert abs(hole + 1) < 1e-5
    ok = rho[0] > 1e-10; rho = rho[:, ok]; wt = gr.weights[ok]; kf = (3*pi**2*rho[0])**(1/3)
    sa = np.linalg.norm(rho[1:4], axis=0)/(2*kf*rho[0]); el = -3*kf/(4*pi)*rho[0]*wt
    Fn = np.where(sa > 1e3, cF*sa**0.4,
                  np.exp(np.interp(np.log(np.maximum(sa, 1e-2)), np.log(st), np.log(Ft))))
    lda, gea, gga = el.sum(), el @ (1 + 7*sa**2/81), el @ Fn
    pw = np.sum(dft.libxc.eval_xc('GGA_X_PW86,', rho)[0]*rho[0]*wt)
    assert abs(lda/np.sum(dft.libxc.eval_xc('LDA,', rho[0])[0]*rho[0]*wt) - 1) < 1e-8
    assert abs(gga - ex) < abs(gea - ex) < abs(lda - ex) and abs(gga/pw - 1) < 0.03
    print(f"{atom}: exact hole norm {hole:.6f}; energy-weighted mean s {el @ sa/lda:.3f}")
    print(f"  Ex exact {ex*EV:.2f} eV ({ex:.4f} hartree), LDA {lda*EV:.2f}, GEA {gea*EV:.2f} eV")
    print(f"  Ex numerical GGA {gga*EV:.2f} eV ({gga:.4f} hartree), PW86 {pw*EV:.2f} eV")
    print("  error %%: LDA %.2f GEA %.2f GGA %.2f PW86 %.2f"
          % tuple(100*(t/ex - 1) for t in (lda, gea, gga, pw)))
print("verified")
```

Running it gives:

```
gas: Fermi level 12.0 eV, v0 2.0 eV, u = 0.5..2.5 angstrom
lambda 40 angstrom: mean n 0.1898 angstrom^-3, max s 0.01140
  rms error gamma/n, orders 0,1,2: 3.592e-03 1.976e-04 1.226e-05
  rel. error of averaged s^2 hole, along/across: 0.0034 0.0015
  x=lambda/4, u=30..40 angstrom: s^2 1.222e-04
  min local GEA y -1.219e-04, max exact y 1.039e-06
lambda 80 angstrom: mean n 0.1898 angstrom^-3, max s 0.00570
  rms error gamma/n, orders 0,1,2: 1.797e-03 4.946e-05 1.534e-06
  rel. error of averaged s^2 hole, along/across: 0.0008 0.0004
error ratios 40/80, orders 0,1,2: 2.00 4.00 7.99
averaged-hole error ratios 40/80: 4.00 4.00
first zero of j1: x 4.4934, z 8.9868; y/(s m)^2 there -0.3176
s^2 part of N, Gaussian damping eta 0.04, 0.08: 0.015045 0.030090
  extrapolated to eta 0: 2.6e-15
s^2 coefficient of F, exp(-0.005 z): 0.08636; 7/81 = 0.08642
sharp limit Z 64.40, s 1: N 13.057, asymptote 13.225
sharp limit Z 67.54, s 1: N -12.330, asymptote -12.446
s, zc, F numerical, F GEA, F PW86, F PBE (dimensionless)
 0.10  25.042 1.0129 1.0009 1.0010 1.0022
 0.25  17.309 1.0326 1.0054 1.0085 1.0135
 0.50  11.578 1.0705 1.0216 1.0540 1.0514
 1.00   6.220 1.2239 1.0864 1.2055 1.1724
 1.50   4.928 1.3436 1.1944 1.3360 1.3060
 2.00   4.344 1.4448 1.3457 1.4422 1.4197
 3.00   3.697 1.6143 1.7778 1.6122 1.5714
 5.00   3.043 1.8803 3.1605 1.8695 1.7013
10.00   2.340 2.3579 9.6420 2.3376 1.7756
large s: c 0.02619; zc s^0.4 formula 5.9079, at s=1e6 5.9080
large s: F/s^0.4 formula 0.8863, at s=1e6 0.8863, rPW86 0.8861
small s: W 65.45, sqrt(W) 8.090, slope b 0.1240
  s 1e-03: zc sqrt(s) 8.120, (F-1)/s 0.1241
  s 1e-04: zc sqrt(s) 8.099, (F-1)/s 0.1237
PBE ceiling 1.8040 crossed by numerical F at s 4.37
model point: k 2.0 1/angstrom, s 1.0, n 0.2702 angstrom^-3
  cutoff radius 1.5551 angstrom; clipped N at 3 zc 3.77
  eps_x LDA -6.8753, GEA -7.4695, numerical GGA -8.4146 eV
He: exact hole norm -1.000000; energy-weighted mean s 0.911
  Ex exact -27.91 eV (-1.0258 hartree), LDA -24.06, GEA -26.40 eV
  Ex numerical GGA -28.45 eV (-1.0455 hartree), PW86 -28.11 eV
  error %: LDA -13.82 GEA -5.44 GGA 1.92 PW86 0.70
Ne: exact hole norm -1.000000; energy-weighted mean s 0.673
  Ex exact -329.53 eV (-12.1100 hartree), LDA -300.26, GEA -314.41 eV
  Ex numerical GGA -337.76 eV (-12.4124 hartree), PW86 -332.56 eV
  error %: LDA -8.88 GEA -4.59 GGA 2.50 PW86 0.92
verified
```
